**Nyquist dephasing in a two-dimensional diffusive metal**

The program tests the path-averaged phase-loss exponent F(t) = [Tt(ln Tt + γ − 1) + 2/π]/g and the dephasing rate that follows from F(τφ) = 1. Here T is the temperature with ħ = k_B = 1, t the loop duration, g the sheet conductance in e²/h and γ Euler's constant. It asserts the Johnson noise of a resistor lattice, the thermal average over Pauli blocking, the statistics of closed walks, the wave-vector integral and both cutoffs. It then compares the closed formula with a numerical double time integral at four values of Tt from 3 to 300; the largest relative difference there is 1.6 × 10⁻⁸. The formula does not hold for Tt well below 1. For a rough InGaAs channel with g = 20.7 at 1 K, the dephasing time is about 80 ps and the dephasing length about 1500 nm. At fixed g the rate is proportional to T at 0.5, 1 and 2 K. The output also shows how slowly the rate approaches its leading logarithm, and it sizes several neglected effects. Among the corrections that bear on the rate, the largest scales are about 10%, for energetic collisions (clean-metal estimate) and for the change of g by weak localisation (estimated without spin-orbit coupling, which reduces it). Phonon dephasing is not included.

## Verification by program

```python
"""Nyquist dephasing in a two-dimensional diffusive metal.

Result under test (hbar = e = k_B = 1, T temperature, t path duration):
    F(t) = [T t (ln(T t) + gamma - 1) + 2/pi] / g   for T t >= 3
    F(tau_phi) = 1  ->  1/tau_phi = T W(G exp(gamma-1)) / G,  G = g - 2/pi
F     : path-averaged phase-loss exponent of time-reversed closed paths
g     : sheet conductance in units of e^2/h;  gamma : Euler's constant
W     : Lambert function;  D : diffusion constant;  q : wave vector
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import dawsn, lambertw

HBAR, KB, QE, ME = const.hbar, const.k, const.e, const.m_e
GAMMA = np.euler_gamma
QUANTUM = QE**2 / const.h          # conductance quantum e^2/h in siemens


def kernel_shape(z):
    """Time profile w(z) of the thermal noise, z = pi T u, unit area."""
    z = np.abs(np.asarray(z, dtype=float))
    safe = np.where(z < 1e-2, 1.0, z)
    full = (safe / np.tanh(safe) - 1) / np.sinh(safe)**2
    return np.where(z < 1e-2, 1/3 - 2*z**2/15, full)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(240)
NODES, WEIGHTS = (NODES + 1) / 2, WEIGHTS / 2


def phase_loss(duration, temperature, sheet_conductance):
    """F from the double time integral over the loop, in SI units."""
    thermal = KB * temperature / HBAR
    u_max = min(duration, 8 / thermal)
    u = u_max * NODES**3
    du = u_max * 3 * NODES**2 * WEIGHTS
    v_scaled = NODES**2 * (3 - 2*NODES)
    dv_scaled = 6 * NODES * (1 - NODES) * WEIGHTS
    v = (duration - u)[:, None] * v_scaled[None, :]
    log_cross = np.log(v * (1 - v / duration))
    log_self = np.log(u * (1 - u / duration))[:, None]
    inner = (duration - u) * ((log_cross - log_self) @ dv_scaled)
    kernel = math.pi * thermal * kernel_shape(math.pi * thermal * u)
    noise = 2 * KB * temperature * QE**2 / (HBAR**2 * sheet_conductance)
    return noise / (4*math.pi) * 2 * np.sum(du * kernel * inner)


def tau_numeric(temperature, sheet_conductance):
    """Solve F(tau) = 1 with the numerical double integral."""
    unit = HBAR / (KB * temperature)
    g_value = sheet_conductance / QUANTUM
    root = brentq(lambda y: phase_loss(y*unit, temperature,
                                       sheet_conductance) - 1,
                  1.0, 10*g_value, xtol=1e-11)
    return root * unit


def log_factor(g_value):
    """Return g * hbar / (k_B T tau_phi) from the closed formula."""
    reduced = g_value - 2/math.pi
    return g_value/reduced * lambertw(reduced*math.exp(GAMMA - 1)).real


# --- Johnson noise of a resistor lattice gives 2T/(sigma q^2)
side, bond_g = 20, 0.7
index = np.arange(side**2).reshape(side, side)
incidence = np.zeros((2*side**2, side**2))
for axis in (0, 1):
    rows = np.arange(side**2) + axis*side**2
    incidence[rows, index.ravel()] -= 1
    incidence[rows, np.roll(index, -1, axis=axis).ravel()] += 1
response = np.linalg.pinv(bond_g * incidence.T @ incidence,
                          hermitian=True) @ incidence.T
covariance = 2 * bond_g * response @ response.T      # T = 1
xs, ys = np.divmod(np.arange(side**2), side)
lattice_ratio = []
for nx, ny in ((1, 0), (1, 1)):
    qx, qy = 2*math.pi*nx/side, 2*math.pi*ny/side
    wave = np.exp(1j*(qx*xs + qy*ys)) / side
    power = (wave.conj() @ covariance @ wave).real
    lattice_ratio.append(power * bond_g * (qx**2 + qy**2) / 2)
# lattice dispersion differs from q^2 by about q^2/12 = 0.8 percent
assert all(abs(r - 1) < 0.015 for r in lattice_ratio)

# --- Pauli blocking averaged over the thermal energy window
for x in (0.3, 1.0, 2.5):
    average = quad(lambda e: 0.5/np.cosh(e)**2 * (
        1/np.tanh(x) + 0.5*np.tanh(e - x) - 0.5*np.tanh(e + x)),
        -25, 25, points=[-x, 0, x], limit=200)[0]
    assert abs(average - x/np.sinh(x)**2) < 1e-7

# --- Time profile of the noise is the transform of (x/sinh x)^2
for z in (0.2, 1.0, 2.0):
    transform = quad(lambda x: (x/np.sinh(x))**2
                     * np.cos(2*x*z/math.pi), 1e-12, 40, limit=300)[0]
    assert abs(2*transform/math.pi**2 - kernel_shape(z)) < 1e-7

# --- Moments of the time profile
area = 2*quad(kernel_shape, 0, 40, limit=300)[0]
mean_log = 2*quad(lambda z: kernel_shape(z)*np.log(z/math.pi),
                  0, 40, points=[0.01, 1], limit=300)[0]
mean_abs = 2*quad(lambda z: kernel_shape(z)*z/math.pi, 0, 40,
                  limit=300)[0]
assert abs(area - 1) < 1e-6
assert abs(mean_log + 1 + GAMMA) < 1e-6
assert abs(mean_abs - 1/math.pi) < 1e-6

# --- Closed lattice walks, counted exactly (D = 1/2 per step)
steps, gap, q_walk = 400, 120, 0.15
cos_mean = sum(
    math.comb(gap, k) * math.comb(steps - gap, steps//2 - k)
    / math.comb(steps, steps//2) * math.cos(q_walk*(2*k - gap))
    for k in range(gap + 1))
bridge = math.exp(-0.5*q_walk**2*gap*(1 - gap/steps))
assert abs(cos_mean/bridge - 1) < 0.01     # lattice and 1/steps errors

# --- Wave-vector integral of the difference of two Gaussians
a, b = 0.3, 4.1
q_integral = quad(lambda q: (np.exp(-a*q*q) - np.exp(-b*q*q))
                  / (2*math.pi*q), 1e-12, 12, limit=200)[0]
assert abs(q_integral - math.log(b/a)/(4*math.pi)) < 1e-8


# --- Infrared cutoff produced by the pair of reversed paths
def pair_weight(big_q):
    return quad(lambda v: -np.expm1(-big_q**2*v*(1 - v)), 0, 1)[0]


assert abs(pair_weight(0.1)/(0.1**2/6) - 1) < 0.01
assert abs(pair_weight(3.0) - (1 - 2/3*dawsn(1.5))) < 1e-9
low = quad(lambda s: (1 - 2/s*dawsn(s/2))/s, 1e-4, 1)[0]
high = quad(lambda s: 2/s**2*dawsn(s/2), 1, np.inf, limit=300)[0]
ir_factor = math.exp(high - low)
assert abs(ir_factor - math.exp(1 - GAMMA/2)) < 1e-5
uv_factor = math.exp(-0.5*mean_log - GAMMA/2)
assert abs(uv_factor - math.sqrt(math.e)) < 1e-5

# --- Full exponent and its self-consistent solution
worst_f = 0.0
for y in (3.0, 10.0, 60.0, 300.0):
    numeric = 25*phase_loss(y*HBAR/KB, 1.0, 25*QUANTUM)
    formula = y*(math.log(y) + GAMMA - 1) + 2/math.pi
    worst_f = max(worst_f, abs(numeric/formula - 1))
assert worst_f < 1e-5
table = []
for g_test in (10.0, 100.0, 1000.0):
    coefficient = g_test*HBAR/(KB*tau_numeric(1.0, g_test*QUANTUM))
    assert abs(coefficient/log_factor(g_test) - 1) < 1e-5
    table.append((g_test, coefficient))
ratios = [log_factor(10.0**p)/math.log(10.0**p) for p in (2, 6, 30, 200)]
assert all(r2 > r1 for r1, r2 in zip(ratios, ratios[1:]))
assert 0.97 < ratios[-1] < 1

# --- Path-to-path spread from sampled Brownian loops (D t = 1)
rng = np.random.default_rng(7)
samples, fine = 4000, 400
walk = np.cumsum(rng.normal(0, math.sqrt(2/fine),
                            (samples, fine, 2)), axis=1)
walk -= (np.arange(1, fine + 1)/fine)[None, :, None] * walk[:, -1:, :]
midpoints = walk[:, 0::2, :]
separation = midpoints - midpoints[:, ::-1, :]
loop_log = np.log(np.sum(separation**2, axis=2)).mean(axis=1)
# sampling error about 0.01 and time-step error about 0.01
assert abs(loop_log.mean() - (math.log(4) - GAMMA - 2)) < 0.05

# --- Worked example: rough InGaAs quantum-well channel
density_cm, mobility_cm, mass_ratio = 1e12, 5000.0, 0.041
permittivity, gap_ev, rashba_ev_nm, temp = 13.9, 0.75, 0.005, 1.0
density, mobility, mass = density_cm*1e4, mobility_cm*1e-4, mass_ratio*ME
sigma = density*QE*mobility
g = sigma/QUANTUM
dos = mass/(math.pi*HBAR**2)
diffusion = sigma/(QE**2*dos)
fermi = density/dos
tau = mobility*mass/QE
k_fermi = math.sqrt(2*math.pi*density)
thermal_energy = KB*temp
tau_phi = tau_numeric(temp, sigma)
y_phi = tau_phi*thermal_energy/HBAR
rate_ev = HBAR/tau_phi/QE
length_phi = math.sqrt(diffusion*tau_phi)
length_t = math.sqrt(HBAR*diffusion/thermal_energy)
q_ir, q_uv = ir_factor/length_phi, uv_factor/length_t
assert abs(HBAR*g/(thermal_energy*tau_phi)/log_factor(g) - 1) < 1e-5
sweep = [(t_k, tau_numeric(t_k, sigma)) for t_k in (0.5, 1.0, 2.0)]
assert max(abs(t_k*s/(temp*tau_phi) - 1) for t_k, s in sweep) < 1e-7
tau_sharp = HBAR/thermal_energy*g/lambertw(g).real
tau_usual = HBAR/thermal_energy*g/math.log(g/2)

# --- Effects left out, sized for the same channel
bohr = const.physical_constants['Bohr radius'][0]
kappa = 2*mass_ratio/(permittivity*bohr)


def screened_ratio(q, omega):
    """-Im of the screened interaction over its Nyquist form."""
    w = omega/(diffusion*q*q)
    return -(1/(q/kappa + 1/(1 - 1j*w))).imag / w


screen_t = screened_ratio(1/length_t, thermal_energy/HBAR)
screen_ir = screened_ratio(q_ir, thermal_energy/HBAR)
assert min(screen_t, screen_ir) > 0.9
f_spin = -0.5*quad(lambda th: kappa/(kappa + 2*k_fermi*np.sin(th/2)),
                   0, math.pi)[0]/math.pi
one_spin = f_spin**2*quad(lambda w: 1/(((1 + f_spin)**2 + w*w)
                          * (1 + w*w)), -np.inf, np.inf)[0]/math.pi
assert abs(one_spin - f_spin**2/((1 + f_spin)*(2 + f_spin))) < 1e-8
collision_ev = thermal_energy**2/fermi*math.log(fermi/thermal_energy)/QE
spread = y_phi/g*loop_log.std()
wl_change = math.log(tau_phi/tau)/(math.pi*g)
split_ev = 2*rashba_ev_nm*k_fermi*1e-9
spin_rate_ev = 0.5*split_ev**2*tau*QE/HBAR
assert thermal_energy*tau/HBAR < 0.1 and thermal_energy/fermi < 0.1

print(f"resistor lattice noise / formula: {lattice_ratio[0]:.4f}, "
      f"{lattice_ratio[1]:.4f}")
print(f"mean of ln(T u) over noise profile: {mean_log:.5f}")
print(f"mean of T|u| over noise profile: {mean_abs:.5f}")
print(f"infrared cutoff times sqrt(D t): {ir_factor:.4f}")
print(f"thermal cutoff times sqrt(D/T): {uv_factor:.4f}")
print(f"largest relative error of F formula: {worst_f:.1e}")
for g_test, c in table:
    print(f"g = {g_test:.0f}: g/(T tau_phi) = {c:.4f}, "
          f"ln g = {math.log(g_test):.4f}, "
          f"ln(g/2) = {math.log(g_test/2):.4f}")
for p, r in zip((2, 6, 30, 200), ratios):
    print(f"g = 1e{p}: log factor / ln g = {r:.4f}")
print(f"density: {density_cm:.1e} cm^-2 (rough)")
print(f"mobility: {mobility_cm:.0f} cm2/Vs (rough)")
print(f"mass: {mass_ratio} electron masses (rough)")
print(f"relative permittivity: {permittivity} (rough)")
print(f"temperature: {temp} K; k_B T = {thermal_energy/QE:.4e} eV")
print(f"sheet resistance: {1/sigma:.1f} ohm")
print(f"g: {g:.3f} e^2/h;  G = g - 2/pi: {g - 2/math.pi:.3f}")
print(f"Fermi energy: {fermi/QE:.4f} eV")
print(f"momentum relaxation time: {tau*1e12:.4f} ps")
print(f"diffusion constant: {diffusion*1e4:.1f} cm2/s")
print(f"T tau_phi (dimensionless): {y_phi:.3f}")
print(f"log factor g/(T tau_phi): {log_factor(g):.4f}")
print(f"dephasing time: {tau_phi*1e12:.2f} ps")
print(f"dephasing rate: {1/tau_phi:.3e} 1/s = {rate_ev:.3e} eV")
print(f"dephasing length: {length_phi*1e9:.0f} nm "
      f"= {length_phi*1e10:.0f} angstrom")
print(f"thermal length sqrt(D/T): {length_t*1e9:.0f} nm")
print(f"1/q_ir: {1e9/q_ir:.0f} nm;  1/q_uv: {1e9/q_uv:.0f} nm")
print(f"tau_phi, sharp cutoffs (y ln y = g): {tau_sharp*1e12:.2f} ps")
print(f"tau_phi, usual ln(g/2) form: {tau_usual*1e12:.2f} ps")
for t_k, s in sweep:
    print(f"T = {t_k} K: tau_phi = {s*1e12:.2f} ps, "
          f"rate/T = {1/(s*t_k):.4e} 1/(s K)")
print(f"screening length: {1e9/kappa:.2f} nm")
print(f"screened noise / Nyquist at q=1/L_T: {screen_t:.4f}")
print(f"screened noise / Nyquist at q_ir: {screen_ir:.4f}")
print(f"spin interaction parameter (estimate): {f_spin:.3f}")
print(f"three spin channels / charge channel: {3*one_spin:.4f}")
print(f"large-energy collisions, scale: {collision_ev:.2e} eV, "
      f"/ Nyquist {collision_ev/rate_ev:.3f}")
print(f"loop-to-loop spread of F at tau_phi: {spread:.3f}; "
      f"half variance {spread**2/2:.4f}")
print(f"change of g / g, localisation without spin-orbit: {wl_change:.3f}")
print(f"nonparabolic mass rise 2E_F/E_gap: {2*fermi/QE/gap_ev:.3f} "
      f"(gap {gap_ev} eV, rough)")
print(f"Rashba parameter: {rashba_ev_nm} eV nm (rough)")
print(f"spin relaxation rate: {spin_rate_ev:.2e} eV, "
      f"/ Nyquist {spin_rate_ev/rate_ev:.0f}")
print(f"k_B T tau/hbar: {thermal_energy*tau/HBAR:.5f}; "
      f"k_B T/E_F: {thermal_energy/fermi:.5f}")
print("every check passed")
```

Printed output:

```
resistor lattice noise / formula: 1.0083, 1.0083
mean of ln(T u) over noise profile: -1.57722
mean of T|u| over noise profile: 0.31831
infrared cutoff times sqrt(D t): 2.0368
thermal cutoff times sqrt(D/T): 1.6487
largest relative error of F formula: 1.6e-08
g = 10: g/(T tau_phi) = 1.5438, ln g = 2.3026, ln(g/2) = 1.6094
g = 100: g/(T tau_phi) = 3.0778, ln g = 4.6052, ln(g/2) = 3.9120
g = 1000: g/(T tau_phi) = 4.8990, ln g = 6.9078, ln(g/2) = 6.2146
g = 1e2: log factor / ln g = 0.6683
g = 1e6: log factor / ln g = 0.7959
g = 1e30: log factor / ln g = 0.9336
g = 1e200: log factor / ln g = 0.9858
density: 1.0e+12 cm^-2 (rough)
mobility: 5000 cm2/Vs (rough)
mass: 0.041 electron masses (rough)
relative permittivity: 13.9 (rough)
temperature: 1.0 K; k_B T = 8.6173e-05 eV
sheet resistance: 1248.3 ohm
g: 20.678 e^2/h;  G = g - 2/pi: 20.042
Fermi energy: 0.0584 eV
momentum relaxation time: 0.1166 ps
diffusion constant: 291.9 cm2/s
T tau_phi (dimensionless): 10.429
log factor g/(T tau_phi): 1.9828
dephasing time: 79.66 ps
dephasing rate: 1.255e+10 1/s = 8.263e-06 eV
dephasing length: 1525 nm = 15250 angstrom
thermal length sqrt(D/T): 472 nm
1/q_ir: 749 nm;  1/q_uv: 286 nm
tau_phi, sharp cutoffs (y ln y = g): 70.89 ps
tau_phi, usual ln(g/2) form: 67.62 ps
T = 0.5 K: tau_phi = 159.31 ps, rate/T = 1.2554e+10 1/(s K)
T = 1.0 K: tau_phi = 79.66 ps, rate/T = 1.2554e+10 1/(s K)
T = 2.0 K: tau_phi = 39.83 ps, rate/T = 1.2554e+10 1/(s K)
screening length: 8.97 nm
screened noise / Nyquist at q=1/L_T: 0.9627
screened noise / Nyquist at q_ir: 0.9756
spin interaction parameter (estimate): -0.159
three spin channels / charge channel: 0.0487
large-energy collisions, scale: 8.29e-07 eV, / Nyquist 0.100
loop-to-loop spread of F at tau_phi: 0.297; half variance 0.0442
change of g / g, localisation without spin-orbit: 0.100
nonparabolic mass rise 2E_F/E_gap: 0.156 (gap 0.75 eV, rough)
Rashba parameter: 0.005 eV nm (rough)
spin relaxation rate: 5.56e-04 eV, / Nyquist 67
k_B T tau/hbar: 0.01526; k_B T/E_F: 0.00148
every check passed
```
